# Moisture time lag of a dry capping layer, derived two ways

A flat, dry capping layer of thickness $L$ is exposed to humidity on one face at $t=0$, while water reaching the other face is swept away. The water $Q(t)$ that has left the exit face, per unit area, approaches the straight line

$$Q(t)\;\to\;\frac{Dc_0}{L}\,(t-\theta),\qquad \theta=\frac{L^2}{6D}.$$

Here $D$ is the diffusivity of water in the layer and $c_0$ is the water concentration just inside the humid face. The line cuts the time axis at $\theta$, called the time lag. If $D$ is constant and no water is trapped, a measured permeation curve therefore gives $D$ from its intercept and the known $L$, and then $c_0$ from its slope.

## The model

Let $x$ run from the humid face, $x=0$, to the exit face, $x=L$. The concentration $c(x,t)$ counts molecules per volume of layer. With constant $D$, and with no water trapped or consumed, Fick's law and conservation of water give

$$\frac{\partial c}{\partial t}=D\frac{\partial^2 c}{\partial x^2}.$$

The conditions are

$$c(x,0)=0,\qquad c(0,t)=c_0,\qquad c(L,t)=0\quad(t>0).$$

The last one describes a pumped or gas-swept exit. The flux leaving there, positive outward, and the cumulative amount are

$$J(t)=-D\left.\frac{\partial c}{\partial x}\right|_{x=L},\qquad Q(t)=\int_0^t J(t')\,dt'.$$

After a long time $\partial c/\partial t=0$, so the profile is a straight line between its boundary values:

$$c_s(x)=c_0\left(1-\frac{x}{L}\right),\qquad J_s=\frac{Dc_0}{L}.$$

This fixes the slope of the late line. Its intercept depends on the water that was needed to build up the profile.

## First derivation: a weighted water balance

Multiply the diffusion equation by $x$ and integrate over the layer. One integration by parts, followed by a direct integration of $\partial c/\partial x$, gives

$$\frac{d}{dt}\int_0^L xc\,dx
=D\left[x\frac{\partial c}{\partial x}\right]_0^L-D\int_0^L\frac{\partial c}{\partial x}\,dx
=DL\left.\frac{\partial c}{\partial x}\right|_{L}-D\,[c(L,t)-c(0,t)].$$

The weight $x$ is useful because it vanishes at the entry face, which removes the unknown entry flux. The first term on the right is $-LJ$. The second is $+Dc_0$, by the boundary values. Hence

$$\frac{d}{dt}\int_0^L xc\,dx=Dc_0-LJ(t).$$

Integrate from $0$ to $t$. The layer starts dry, so the integral on the left starts at zero, and

$$Q(t)=\frac{Dc_0}{L}\,t-\frac1L\int_0^L x\,c(x,t)\,dx. \tag{1}$$

This holds at every time, not just late ones. If the profile tends to $c_s$, the remaining integral tends to

$$\int_0^L x\,c_s\,dx=c_0\left(\frac{L^2}{2}-\frac{L^3}{3L}\right)=\frac{c_0L^2}{6}.$$

Therefore

$$Q(t)\to\frac{Dc_0}{L}t-\frac{c_0L}{6}=\frac{Dc_0}{L}\left(t-\frac{L^2}{6D}\right).$$

**Why the profile settles.** Put $v=c-c_s$. It obeys the diffusion equation and vanishes at both faces. Define $E=\int_0^L v^2dx$. Integration by parts, with no boundary term because $v=0$ there, gives

$$\frac{dE}{dt}=2D\int_0^L v\frac{\partial^2v}{\partial x^2}\,dx=-2D\int_0^L\left(\frac{\partial v}{\partial x}\right)^2dx.$$

Since $v(0,t)=0$, the value $v(x,t)$ is the integral of $\partial v/\partial x$ from $0$ to $x$. The Cauchy–Schwarz inequality then gives

$$v(x,t)^2\le x\int_0^L\left(\frac{\partial v}{\partial x}\right)^2dx
\quad\Rightarrow\quad
E\le\frac{L^2}{2}\int_0^L\left(\frac{\partial v}{\partial x}\right)^2dx.$$

Thus $dE/dt\le-(4D/L^2)E$, and $E$ falls at least as fast as $\exp(-4Dt/L^2)$. By the same inequality,

$$\left|\int_0^L xv\,dx\right|\le\sqrt{\frac{L^3}{3}\,E}\;\to\;0,$$

which justifies replacing $c$ by $c_s$ in equation (1).

**What the entry face shows.** The steady layer holds $\int_0^L c_s\,dx=c_0L/2$. The water that has entered equals the water that has left plus the water stored, so at late times

$$Q_{\rm in}\to\frac{Dc_0}{L}t-\frac{c_0L}{6}+\frac{c_0L}{2}
=\frac{Dc_0}{L}\left(t+\frac{L^2}{3D}\right).$$

A curve of water taken up at the humid face thus has its intercept at $-L^2/(3D)$. Compared with steady flow from $t=0$, the entry face has supplied an extra $c_0L/3$ and the exit face has delivered $c_0L/6$ too little. Together these make up the stored $c_0L/2$. The result $L^2/(6D)$ belongs to the exit face.

## Second derivation: the full sine series

Now solve for the whole profile. The difference $v=c-c_s$ vanishes at both faces, so expand it in sines that do the same:

$$v(x,t)=\sum_{n=1}^{\infty}B_n\sin\frac{n\pi x}{L}\,e^{-k_nt},\qquad k_n=\frac{n^2\pi^2D}{L^2}.$$

Each term solves the diffusion equation, because two $x$-derivatives give $-n^2\pi^2/L^2$ and the time derivative gives $-k_n$. At $t=0$ the layer is dry, so $v=-c_s$ and

$$B_n=-\frac{2c_0}{L}\int_0^L\left(1-\frac{x}{L}\right)\sin\frac{n\pi x}{L}\,dx.$$

Integrating by parts,

$$\int_0^L\left(1-\frac{x}{L}\right)\sin\frac{n\pi x}{L}\,dx
=\frac{L}{n\pi}-\frac1{n\pi}\int_0^L\cos\frac{n\pi x}{L}\,dx=\frac{L}{n\pi},$$

since the cosine integrates to zero. Hence $B_n=-2c_0/(n\pi)$.

For $t>0$ the exponentials make the series converge fast enough to differentiate term by term. At $x=L$ the derivative of the sine is $(n\pi/L)(-1)^n$, so

$$J(t)=\frac{Dc_0}{L}\left[1+2\sum_{n=1}^{\infty}(-1)^n e^{-k_nt}\right]. \tag{2}$$

Integrate from a small positive time to $t$, then let the small time go to zero. Each exponential contributes $(1-e^{-k_nt})/k_n$. The factor $1/n^2$ in $1/k_n$ makes the sum converge uniformly, so the limit may be taken inside it:

$$Q(t)=\frac{Dc_0}{L}t+\frac{2c_0L}{\pi^2}\sum_{n=1}^{\infty}\frac{(-1)^n}{n^2}\left(1-e^{-k_nt}\right). \tag{3}$$

The constant part needs the sum of $(-1)^n/n^2$. The coefficients just found say that, with $s=x/L$,

$$1-s=\frac2\pi\sum_{n=1}^{\infty}\frac{\sin n\pi s}{n}.$$

Multiply by $s$ and integrate from 0 to 1, which is allowed term by term because a sine series converges in the mean-square sense. The left side gives $1/2-1/3=1/6$. On the right, $\int_0^1 s\sin n\pi s\,ds=(-1)^{n+1}/(n\pi)$. Therefore

$$\frac16=\frac{2}{\pi^2}\sum_{n=1}^{\infty}\frac{(-1)^{n+1}}{n^2}.$$

Equation (3) becomes

$$Q(t)=\frac{Dc_0}{L}t-\frac{c_0L}{6}+\frac{2c_0L}{\pi^2}\sum_{n=1}^{\infty}\frac{(-1)^{n+1}}{n^2}e^{-k_nt}. \tag{4}$$

The last sum dies out, and the same line remains, with intercept $L^2/(6D)$.

**How late is late enough.** Keep the slowest term and write $\varepsilon=e^{-\pi^2Dt/L^2}$. Then

$$J\approx\frac{Dc_0}{L}(1-2\varepsilon),\qquad
Q\approx\frac{Dc_0}{L}(t-\theta)+\frac{2c_0L}{\pi^2}\varepsilon.$$

A tangent drawn at time $t$ cuts the axis at $t-Q/J$. To first order in $\varepsilon$, $1/(1-2\varepsilon)\approx1+2\varepsilon$, so

$$t-\frac QJ\approx\theta-\varepsilon\left[2(t-\theta)+\frac{2L^2}{\pi^2D}\right].$$

For $t>\theta$ the bracket is positive, so in this approximation an early tangent gives too short a lag and hence too large a $D$.

## Numbers for an oxide cap

Take a deposited SiO2 cap at 85 °C and 85 % relative humidity, with $L=100$ nm and the rough values $D=10^{-13}$ cm²/s and $c_0=5\times10^{20}$ cm⁻³. Since $L=10^{-5}$ cm,

$$\theta=\frac{(10^{-5})^2}{6\times10^{-13}}\ \text{s}=167\ \text{s}\quad(2.8\ \text{min}).$$

The entry-face intercept is $-333$ s. The steady flux is

$$J_s=\frac{10^{-13}\times5\times10^{20}}{10^{-5}}=5\times10^{12}\ \text{cm}^{-2}\,\text{s}^{-1}.$$

With 18.015 g/mol for water, this is a transmission rate of 0.13 g/(m² day). Extended back to $t=0$, the late line reaches $-c_0L/6=-8.3\times10^{14}$ cm⁻².

The lag is not a breakthrough time. At $t=\theta$ we have $Dt/L^2=1/6$, so the first two exponentials are $e^{-\pi^2/6}=0.193$ and $e^{-4\pi^2/6}=0.0014$. Equation (2) gives

$$\frac{J(\theta)}{J_s}\approx1-2(0.193)+2(0.0014)=0.617.$$

The flux has already reached 62 % of its steady value. The line is zero at this moment, so what has left is the last sum in equation (4):

$$Q(\theta)\approx\frac{2c_0L}{\pi^2}\left(0.193-\frac{0.0014}{4}\right)=1.95\times10^{14}\ \text{cm}^{-2}.$$

Tangents computed from equations (2) and (4) at 2, 3, 4 and 6 lags give intercepts that are low by 13 %, 3.8 %, 1.0 % and 0.06 % of $\theta$. For this ideal layer, waiting four lags, or about 11 minutes, brings the error of the intercept down to about one percent.

## What each derivation assumes

Both derivations use one-dimensional diffusion, a dry start and a perfect sink at the exit. They differ in what else they need.

The sine series needs a linear equation with constant coefficients and, in the form used here, boundary values fixed in time. In return it gives the whole curve, including the time one must wait. The weighted balance needs conservation, a flux law and an argument that the profile settles. It gives the intercept without the transient, and it is easily adapted when an assumption is changed. In the cases below, one condition at a time is altered and the other example values are kept. The sizes of the disturbances are illustrative.

**Residual water.** If the layer starts with uniform concentration $fc_0$, the weighted integral starts at $fc_0L^2/2$. This adds $fc_0L/2$ to $Q$, and the intercept becomes

$$\frac{L^2}{6D}-\frac{fL^2}{2D}=\theta(1-3f).$$

With $f=0.05$ the lag falls to 142 s. Five percent of residual water thus costs fifteen percent of the lag, which is why the dry start matters.

**Traps.** Suppose immobile water stays in fast, reversible equilibrium with mobile water at a fixed ratio $K$. The stored amount is $(1+K)c$, while the flux still involves $c$ alone. The weighted integral in equation (1) is multiplied by $1+K$, and the lag becomes $(1+K)\theta$. For $K=1$ it is 333 s. The intercept then measures $D/(1+K)$, although the steady flux still contains $D$. The series also handles this case, with $D/(1+K)$ in its exponentials.

**Slow humidity rise.** If $c(0,t)=c_0(1-e^{-t/\tau})$, the term $Dc_0t$ in the balance is replaced by

$$D\int_0^t c(0,t')\,dt'=Dc_0\left[t-\tau(1-e^{-t/\tau})\right]\to Dc_0(t-\tau).$$

The profile still settles to $c_s$, because the departure of the boundary value from $c_0$ dies away. The lag becomes $\theta+\tau$, or 227 s for $\tau=60$ s.

**Concentration-dependent diffusivity.** Let $D(c)=D_d(1+c/c_0)$, which doubles from the dry to the humid face, with $D_d$ equal to the example's $D$. The flux is now minus the gradient of $\Phi(c)=\int_0^cD\,dc'$, so $Dc_0$ in the balance is replaced by $\Phi(c_0)=\tfrac32D_dc_0$. Assuming that the profile settles, $\Phi$ is linear in $x$ at late times. With $u=c/c_0$ and $s=x/L$,

$$u+\frac{u^2}{2}=\frac32(1-s)\quad\Rightarrow\quad s=1-\frac{2u+u^2}{3},\qquad ds=-\frac{2(1+u)}{3}\,du.$$

The required moment is

$$\int_0^1 s\,u\,ds=\frac29\int_0^1(3-2u-u^2)(u+u^2)\,du
=\frac29\left(\frac32+\frac13-\frac34-\frac15\right)=\frac{53}{270}.$$

Dividing by $3/2$ gives a lag of $(53/405)L^2/D_d=131$ s. Putting the mean diffusivity $\tfrac32D_d$ into $L^2/(6D)$ would give 111 s. The difference arises because the steady profile is bowed upward, which raises the weighted moment from $1/6$ to $53/270$, a factor 1.18, equal to the ratio of the two lags. The total stored water rises only from $1/2$ to $5/9$ of $c_0L$, a factor 1.11; it is the $x$-weighted amount that sets the lag.

**Leaks.** If pinholes carry an additional flux $gJ_s$ from the start, the late total is $J_s(t-\theta)+gJ_st$. It vanishes at $t=\theta/(1+g)$, which is 152 s for $g=0.1$.

## The real cap and its exit face

The diffusivity of a deposited oxide depends on how it is made. With $L$ held at 100 nm, a tenfold smaller or larger $D$ gives 1667 s or 17 s, and dense oxides can lie well below even that range of $D$. The example's $D$ is an assumed value, not a property of every SiO2 cap. Temperature matters too. If $D\propto\exp(-E_a/k_BT)$ with a rough $E_a=0.7$ eV, warming from 358.15 K by 1 K shortens the lag by 6 %. Extrapolating the same law to 298.15 K multiplies the lag by about 96, to 4.4 h; this presumes that one activation energy serves over the whole range.

The exit face of a buried cap need not be a perfect sink. Below the cap may lie a porous low-k film that keeps the water. Consider a closed film 200 nm thick that takes up 3 % of its volume as liquid water, of density 1 g/cm³, at the test humidity. Its capacity is $M=2.0\times10^{16}$ cm⁻². Let the film start dry and fill uniformly, with an uptake proportional to humidity. The humidity in it is then the fraction $Q/M$ of the test humidity. If the water concentration in the cap is also proportional to the humidity at its face, the exit concentration is no longer zero but $c(L,t)=c_0Q/M$. The final state has $c=c_0$ throughout the cap, no flux and $Q=M$. The true late line is therefore horizontal, and it has no time-axis intercept.

A measurement of limited length would still suggest a lag. I solved the diffusion equation with this exit condition by finite volumes, using 100 cells, and drew a chord through $Q$ at $3\theta$ and $6\theta$. It cuts the axis at 126 s. The same chord for a swept exit gives 164 s, so the receiver lowers the apparent lag by 23 % at this fixed choice of times. By $6\theta$ the low-k film is 17.5 % full. The apparent lag depends strongly on the times chosen: chords from $2\theta$ to $4\theta$, $4\theta$ to $8\theta$ and $6\theta$ to $12\theta$ cut the axis at 142 s, 90 s and $-34$ s. A lag measured on a cap over such a film therefore describes the pair, whereas $L^2/(6D)$ describes a cap that starts dry, has constant $D$ and no trapping, and has its exit kept dry. In real SiO2, water can also react with the network to form silanol groups. If the reaction is reversible and its product is immobile and finally settles at a fixed ratio $K$ to the mobile water, counted in water molecules bound, the weighted balance still gives the late lag $(1+K)\theta$, even when the reaction is slow, because only the final stored amount enters. The late line is then reached only after the reaction has settled, and a shorter measurement can suggest a different lag. If the final product is not proportional to the mobile water, the balance needs the actual stored profile instead of a constant factor $1+K$. Simple mass action for H2O + Si–O–Si ⇌ 2 SiOH, with Si–O–Si bridges in excess, is such a case: the bound water goes as $\sqrt{c}$. If it equals the mobile water at the humid face, the moment gains $\int_0^1 s\sqrt{1-s}\,ds=4/15$, and the lag is $(1/6+4/15)L^2/D=433$ s rather than 333 s.
